# Radiative capture at a deep level and its crossover with multiphonon capture

**Question.** An electron at the bottom of the conduction band of a semiconductor can drop into a compact deep level by emitting a photon or by giving its energy to phonons. How large is the radiative capture coefficient, how does it scale, and above what transition energy does it exceed the multiphonon one?

**Answer.**

## From a rate in a cell to a coefficient

Atomic units are used in the algebra ($\hbar=m=e=1$, speed of light $c=1/\alpha$). With electron density $\rho$, one trap captures at the rate $C\rho$. A supercell of volume $V$ with one trap and one band electron has $\rho=1/V$. If $\Gamma$ is its transition rate, then

$$C=V\Gamma .$$

Consider first a photon mode of frequency $\omega$ in a box $V_{\rm ph}$ of nondispersive medium with refractive index $n$. Write its vector potential as $A_0(\boldsymbol\epsilon\,a\,e^{i\mathbf k\cdot\mathbf r}+\text{h.c.})$. The vacuum value of $E^2$ is $\omega^2A_0^2/c^2$, and the electric energy is half the zero-point energy $\omega/2$:

$$\frac{n^2V_{\rm ph}}{8\pi}\frac{\omega^2A_0^2}{c^2}=\frac{\omega}{4}
\quad\Rightarrow\quad A_0^2=\frac{2\pi c^2}{n^2\omega V_{\rm ph}} .$$

The coupling is $\mathbf A\cdot\mathbf p/c$. The level is much smaller than the wavelength, so $e^{i\mathbf k\cdot\mathbf r}$ is replaced by 1. Summed over two polarisations and averaged over directions, $|\boldsymbol\epsilon\cdot\mathbf p|^2$ gives $\tfrac23|\mathbf p|^2$. With $k=n\omega/c$, the number of wave vectors per unit frequency is $V_{\rm ph}n^3\omega^2/(2\pi^2c^3)$. The golden rule then gives

$$\Gamma=2\pi\,\frac{2\pi}{n^2\omega}\,\frac{2|\mathbf p|^2}{3}\,
\frac{n^3\omega^2}{2\pi^2c^3}=\frac{4n\omega|\mathbf p|^2}{3c^3}.$$

## What the supercell does to the matrix element

Let the level be derived from one valence band, with real amplitude $F_j$ on the valence orbital of cell $j$ and $\sum_jF_j^2=1$. The conduction state at $\mathbf k=0$ has amplitude $1/\sqrt M$ in each of the $M=V/V_{\rm cell}$ cells. If the two orbitals in a cell are connected by a momentum of magnitude $P$, and other cells do not contribute,

$$|\mathbf p|^2=\frac{P^2}{M}\Big|\sum_jF_j\Big|^2=P^2\frac vV,
\qquad v=V_{\rm cell}\Big|\sum_jF_j\Big|^2 .$$

The supercell volume therefore cancels from $V\Gamma$. What remains is the effective volume $v$, which measures how well the level overlaps a uniform wave. The momentum is often expressed through the Kane energy $E_P=2P^2$.

To find $v$, place a perturbation $U$ on one site of a valence band $\varepsilon_{\mathbf k}$ whose top is at zero, and let the level lie at $\Delta>0$. The Fourier transform of the Schrödinger equation is

$$(\Delta-\varepsilon_{\mathbf k})\tilde F_{\mathbf k}=UF_0
\quad\Rightarrow\quad \tilde F_{\mathbf k}=\frac{UF_0}{\Delta-\varepsilon_{\mathbf k}} .$$

Let angle brackets denote an average over the Brillouin zone. Since $F_0=\langle\tilde F_{\mathbf k}\rangle$, the level condition is $1=U\langle(\Delta-\varepsilon_{\mathbf k})^{-1}\rangle$. Normalisation requires $U^2F_0^2\langle(\Delta-\varepsilon_{\mathbf k})^{-2}\rangle=1$. As $\sum_jF_j=\tilde F_0=UF_0/\Delta$,

$$v=\frac{V_{\rm cell}}{\Delta^2\langle(\Delta-\varepsilon_{\mathbf k})^{-2}\rangle}.$$

Two limits show the scaling. When $\Delta$ greatly exceeds the band width, the average tends to $\Delta^{-2}$ and $v\to V_{\rm cell}$. When the level is shallow on the scale of the band width, $\varepsilon_{\mathbf k}\simeq-k^2/2m_h$. With $\kappa^2=2m_h\Delta$,

$$\langle(\Delta-\varepsilon_{\mathbf k})^{-2}\rangle\simeq
\frac{V_{\rm cell}}{2\pi^2}\int_0^\infty\frac{4m_h^2k^2\,dk}{(k^2+\kappa^2)^2}
=\frac{m_h^2V_{\rm cell}}{2\pi\kappa},$$

because the integral of $k^2/(k^2+\kappa^2)^2$ is $\pi/4\kappa$. With $\Delta^2=\kappa^4/4m_h^2$ this gives $v\simeq8\pi/\kappa^3\propto(m_h\Delta)^{-3/2}$. At fixed $\Delta$ and $P$, a lighter parent band makes a more extended level and a larger capture coefficient. For deep levels this limit is only a guide: at the 1.4 eV depth used below it gives 57 Å$^3$, where the full average gives 99.7 Å$^3$, and $v$ there varies roughly as $\Delta^{-0.9}$.

## The photon energy after relaxation

Let $E$ be the zero-phonon transition energy. One mode of energy $\Omega$, with Huang–Rhys factor $S$, is assumed harmonic with the same frequency before and after capture. With $x=b+b^\dagger$ and the zero-point energy omitted,

$$H_i=E+\Omega b^\dagger b,$$
$$H_f=\Omega b^\dagger b+\Omega\sqrt S\,x+S\Omega
=\Omega(b^\dagger+\sqrt S)(b+\sqrt S).$$

The final states $|\tilde n\rangle$ have energies $n\Omega$. A transition from $|m\rangle$ to $|\tilde n\rangle$ emits a photon of energy $E-(n-m)\Omega$. For a constant electronic momentum, the mean energy left in the lattice is $\langle m|H_f-\Omega b^\dagger b|m\rangle=S\Omega$, since $\langle m|x|m\rangle=0$. The rate is linear in photon energy, so the lines sum to

$$C_{\rm rad}=f_sK\omega_vv,\qquad \omega_v=E-S\Omega,\qquad
K=\frac{4nP^2}{3c^3}.$$

This requires negligible weight in lines whose photon energy would be negative. The factor $f_s$ is the fraction of electrons with a permitted spin. It is $1/2$ for a level with a single hole of fixed spin.

## The radiative number

Take round parameters: gap $E_g=3.4$ eV, $n=2.4$, $E_P=15$ eV and $V_{\rm cell}=23$ Å$^3$. The valence band is that of a simple cubic lattice with hopping 0.3 eV, which gives a mass of 1.57. For $E=2.0$ eV the level is placed at $\Delta=E_g-E=1.4$ eV, and the lattice average gives $v=99.7$ Å$^3$. With $\Omega=0.04$ eV and $S=10$, the mean photon energy is $2.0-0.4=1.6$ eV.

In atomic units $P^2=0.2756$, $K=3.427\times10^{-7}$, $\omega_v=0.0588$ and $v=673$. Thus

$$C_{\rm rad}=\tfrac12(3.427\times10^{-7})(0.0588)(673)
=6.78\times10^{-6}\ \text{a.u.},$$

or $4.2\times10^{-14}$ cm$^3$/s.

Direct diagonalisation of finite cells shows the cancellation of volume. Between cells of $4^3$ and $10^3$ sites, the rate falls from $2.80\times10^7$ to $1.81\times10^6$ s$^{-1}$, while $V\Gamma$ changes from $4.13\times10^{-14}$ to $4.15\times10^{-14}$ cm$^3$/s.

At fixed gap, raising $E$ from 1.2 to 2.4 eV raises $C_{\rm rad}$ from $1.4\times10^{-14}$ to $7.2\times10^{-14}$ cm$^3$/s. The photon energy contributes a factor $2.0/0.8=2.5$. The level also approaches its parent band, so $v$ grows from 68 to 139 Å$^3$, a factor of about 2.

For the chosen $n$, $P$ and valence band, a neutral centre and no local-field correction, the range $10^{-14}$ to $10^{-13}$ cm$^3$/s thus applies to compact levels with photons of about 1 to 2 eV. If the parent-band mass is reduced to 0.31 at the same $\Delta$, $P$ and photon energy, the coefficient becomes $2.7\times10^{-13}$ cm$^3$/s.

The choice of $\Delta$ carries some uncertainty, because the electronic level moves as the lattice relaxes. Using $E_g-\omega_v=1.8$ eV instead gives $v=79.8$ Å$^3$, and lowers $C_{\rm rad}$ by 20 per cent.

## The competing multiphonon rate

The lattice must also couple the band state to the level. Let this coupling be $Wx$. The diagonal coupling in $H_f$ is $\Omega\sqrt S\,x$, and the band state has only a fraction of order $v/V$ of its weight near the level. This suggests

$$W=\eta\,\Omega\sqrt S\sqrt{v/V},$$

with $\eta=1$ as the reference estimate. This is an assumption about magnitude; symmetry can make $\eta$ much smaller for a particular mode. The range of the coupling matters too. If a phonon acts only on the central site, with equal strength $g$ within the valence orbital and between the two orbitals, the diagonal coupling is $gF_0^2$ and the off-diagonal one is $gF_0/\sqrt M$. Then $\eta^2=V_{\rm cell}/(F_0^2v)$, which is about 0.25 for the main level above. It depends on the depth of the level, reaching about 0.32 at $\Delta=1.9$ eV, and with this coupling the crossing found below drops from 1.49 to about 1.45 eV.

The required vibrational element follows from the Hamiltonians. Taking $H_f-\Omega b^\dagger b=\Omega\sqrt S\,x+S\Omega$ between $\langle\tilde n|$ and $|m\rangle$ gives

$$\langle\tilde n|x|m\rangle=\frac{n-m-S}{\sqrt S}\langle\tilde n|m\rangle .$$

Energy conservation fixes $n-m=p=E/\Omega$. Let $w_m$ be the thermal probability of $|m\rangle$, and define $W_p=\sum_mw_m|\langle\widetilde{m+p}|m\rangle|^2$. The discrete lines are spaced by $\Omega$, so a smooth density $1/\Omega$ replaces them. The golden rule gives

$$C_{\rm nr}=f_sV\,2\pi\,\eta^2\Omega^2S\,\frac vV\,
\frac{(p-S)^2W_p}{S\,\Omega}
=2\pi f_s\eta^2v\,\Omega(p-S)^2W_p .$$

To obtain $W_p$, set $D=e^{\sqrt S(b^\dagger-b)}$, for which $H_f=D^\dagger\Omega b^\dagger b\,D$. The generating function is

$$\sum_pW_pe^{-ip\theta}=\big\langle e^{i\theta b^\dagger b}D^\dagger
e^{-i\theta b^\dagger b}D\big\rangle .$$

The first three factors form $e^{A}$ with $A=-\sqrt S(b^\dagger e^{i\theta}-be^{-i\theta})$, and $D=e^B$. Their commutator is $[A,B]=-2iS\sin\theta$, a number, so $e^Ae^B=e^{A+B}e^{-iS\sin\theta}$. Here $A+B=zb^\dagger-z^*b$ with $|z|^2=2S(1-\cos\theta)$. The thermal state is Gaussian, and with mean occupation $N$ the average of $e^{A+B}$ is $e^{-|z|^2(N+1/2)}$. Hence

$$\sum_pW_pe^{-ip\theta}=e^{-S(2N+1)+S(N+1)e^{-i\theta}+SNe^{i\theta}} .$$

Expanding both exponentials and collecting $e^{-ip\theta}$ gives

$$W_p=e^{-S(2N+1)}\sum_{k=0}^{\infty}
\frac{[S(N+1)]^{p+k}(SN)^k}{(p+k)!\,k!}.$$

The $k$th term describes $p+k$ phonons emitted and $k$ absorbed. Factorials become gamma functions when $p$ is continued between integers.

## Where the two coefficients cross

Since $\omega_v=(p-S)\Omega$, equating the coefficients cancels $f_s$, $v$, $\Omega$ and one factor $p-S$:

$$2\pi\eta^2(p-S)W_p=K .$$

The size of the level thus affects both coefficients but not their crossing, provided the assumed form of $W$ holds with a fixed $\eta$. The relevant root lies beyond the maximum that the multiphonon rate has above $E=S\Omega$. Both expressions vanish at $E=S\Omega$, and that point is not the crossover sought here.

For large $p$, Stirling's formula and an approximate sum over absorbed phonons give

$$\ln W_p\simeq-S(2N+1)+p\ln[S(N+1)]-p\ln p+p$$
$$\qquad-\tfrac12\ln(2\pi p)+\frac{S^2N(N+1)}{p+1}.$$

The last term comes from replacing $(p+k)!$ by $p!(p+1)^k$. This is adequate when the important $k$ satisfy $k^2\ll p$.

At 300 K, $N=0.2704$. For $p=37.2$ the terms are

$$\ln W_p\simeq-15.41+94.56-134.53+37.20-2.73+0.90\simeq-20.0 .$$

Adding $\ln[2\pi(27.2)]=5.1$ gives $-14.9$, which matches $\ln K=-14.9$. The full expression gives

$$E_\times=37.2\times0.04\ \text{eV}\simeq1.49\ \text{eV}.$$

At 1.2 eV the radiative and multiphonon coefficients are $1.4\times10^{-14}$ and $1.6\times10^{-11}$ cm$^3$/s. At 1.6 eV they are $2.5\times10^{-14}$ and $1.1\times10^{-15}$ cm$^3$/s. The crossing is governed by the steep multiphonon tail, not by the slow growth of radiation. Far above it, the tiny one-mode values of $C_{\rm nr}$ should not be read as predictions, since small departures from the model can dominate such a tail.

## What moves the crossing

Differentiating the logarithm of the left side near the root gives

$$\frac{d}{dp}\ln[(p-S)W_p]\simeq
-\ln\frac{p}{S(N+1)}+\frac1{p-S}-\frac1{2p}-\frac{S^2N(N+1)}{(p+1)^2}
\simeq-1.07 .$$

A tenfold change in either electronic strength therefore moves $p$ by about $2.3/1.07\simeq2.1$, or 0.09 eV. Setting $\eta^2=0.1$ and 10 indeed gives 1.40 and 1.57 eV.

The lattice parameters matter more. With the other inputs fixed, $S=5$ gives 1.02 eV and $S=15$ gives 1.90 eV. Temperatures of 77 and 600 K give 1.35 and 1.75 eV. Changing $\Omega$ by 10 per cent at fixed relaxation energy $S\Omega$ moves the crossing by about 0.04 eV. Giving each phonon line a Gaussian standard deviation of $\Omega/2$ raises the multiphonon rate near the crossing by up to 16 per cent, which shifts it by less than 0.01 eV.

The assumptions of one mode and an unchanged frequency matter more. If the phonon frequency falls or rises by 10 per cent on capture, with the initial frequency and the potential energy released by relaxation held fixed, the crossing moves to about 1.32 or 1.67 eV. If a tenth of the relaxation energy belongs to a second mode of 0.09 eV, it moves to about 1.57 eV when both modes couple the band state to the level in proportion to their diagonal couplings, and to about 1.54 to 1.55 eV when only the 0.04 eV mode does. The crossing of a real centre is therefore uncertain by at least one or two tenths of an electronvolt unless its vibrations are known in detail.

The local optical field is a larger uncertainty for $C_{\rm rad}$. In a spherical Lorentz cavity, the field is $E_{\rm mac}+4\pi P_{\rm mac}/3$ with $P_{\rm mac}=(n^2-1)E_{\rm mac}/4\pi$. The rate is then multiplied by $[(n^2+2)/3]^2=6.7$. If this correction applied in full, the main coefficient would be $2.8\times10^{-13}$ cm$^3$/s and the crossing 1.42 eV.

## Reading the estimate for a real material

The parameters are rough values in the regime of a deep acceptor in GaN. The cubic lattice, single valence band and single mode are simplifications, so the result is not a prediction for a named defect. Real centres may also be charged. For conduction mass 0.2, static dielectric constant 9.5 and 300 K, the thermally averaged contact density of a Coulomb wave multiplies capture by 7.7 at a singly charged attractive centre and by 0.029 at a repulsive one. The main radiative value would become about $3\times10^{-13}$ or $1\times10^{-15}$ cm$^3$/s. Only one digit is meaningful, because the Coulomb wave varies across the level and this changes the factors by 15 to 20 per cent. If both processes occur at the centre, this factor cancels from the crossing at any one electron kinetic energy, but not exactly after thermal averaging, because the multiphonon rate falls steeply as the electron brings extra energy. Averaged over a 300 K electron distribution, the crossing is about 1.46 eV for a neutral centre, 1.47 eV for an attractive one and 1.42 eV for a repulsive one, against 1.49 eV at the band edge. A hot device is different: the 600 K result shows that heating can move the crossing by a quarter of an electronvolt.

For $10^{16}$ cm$^{-3}$ neutral traps ready to accept an electron, the main radiative coefficient gives a lifetime of $1/(4.15\times10^{-14}\times10^{16})$ s, or 2.4 ms. This concerns electron capture alone; completing recombination also requires hole capture, with its own transition energy and lattice coupling. The numerical output lists the main one-mode values used here.

## Table of computed values

```
Rough GaN-like model; electron capture by a deep acceptor
Gap: 3.4 eV
Refractive index: 2.4
Kane energy E_P: 15 eV
Squared momentum P2: 0.2756 a.u.
Cell volume: 23 A^3
Valence hopping: 0.3 eV
Valence mass: 1.57 electron masses
Conduction mass: 0.2 electron masses
Phonon energy: 0.04 eV
Huang-Rhys factor: 10
Temperature: 300 K
Phonon occupation: 0.2704
Spin factor: 0.5
Main transition energy: 2 eV
Level above valence edge: 1.4 eV
Site perturbation: 3.015 eV
Mean photon energy: 1.6 eV
Effective volume: 99.71 A^3
Photon mode sum / formula: 1.000000
Cell 4^3: level 1.40245 eV, rate 2.8027e+07 1/s, C 4.1256e-14 cm^3/s
Cell 6^3: level 1.40004 eV, rate 8.3593e+06 1/s, C 4.1529e-14 cm^3/s
Cell 10^3: level 1.40000 eV, rate 1.8058e+06 1/s, C 4.1534e-14 cm^3/s
C shift, cell 6^3 to 10^3: 1.36e-02 %
Radiative C, infinite lattice: 4.153e-14 cm^3/s
Radiative C, infinite lattice: 6.780e-06 a.u.
E 1.2 eV: v 68.0 A^3, C_rad 1.42e-14, C_nr 1.55e-11 cm^3/s
E 1.6 eV: v 79.8 A^3, C_rad 2.49e-14, C_nr 1.13e-15 cm^3/s
E 2.0 eV: v 99.7 A^3, C_rad 4.15e-14, C_nr 6.26e-21 cm^3/s
E 2.4 eV: v 139.1 A^3, C_rad 7.24e-14, C_nr 4.89e-27 cm^3/s
Balance constant 4nP2/(3c^3): 3.427e-07 a.u.
Crossover energy: 1.488 eV
Crossover phonon number: 37.21
Pocket crossover energy: 1.489 eV
Crossover, S=5: 1.016 eV
Crossover, S=15: 1.897 eV
Crossover, T=77 K: 1.348 eV
Crossover, T=600 K: 1.749 eV
Crossover, eta^2=0.1: 1.400 eV
Crossover, eta^2=10: 1.572 eV
Crossover, phonon x0.9, same S*Om: 1.453 eV
Crossover, phonon x1.1, same S*Om: 1.525 eV
Largest broadening factor in C_nr: 1.163
Lorentz local-field factor in C_rad: 6.691
Crossover with local field: 1.416 eV
Light parent-band mass: 0.3141 electron masses
Radiative C, light parent band: 2.74e-13 cm^3/s
Static dielectric constant: 9.5
Coulomb factor, attractive centre: 7.686
Coulomb factor, repulsive centre: 0.0292
Thermal-motion factor in C_rad: 1.017
Carrier density 1e+17 cm^-3; ratio to band density 0.045
Trap density 1e+16 cm^-3; radiative lifetime 2.41 ms
```
